# Why Equal Derivative Peak Heights Do Not Mean Equal Spin Numbers: verification in Python

```python
# RESULT UNDER TEST: in a derivative spin-resonance spectrum the spin number is
#   n = s * H * D**2 / a        (detector constant set to 1)
# n: spins per cm2; H: peak-to-peak height; D: peak-to-peak width (mT);
# a: field-modulation amplitude, half the full swing (mT);
# s: shape factor, sqrt(2 pi e)/8 for a Gaussian and pi/sqrt(3) for a Lorentzian.
# The signal is simulated from the definition of lock-in detection, without
# using the derivative of the line. Fields are measured from the line centre.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import voigt_profile


def line(sigma, gamma):
    """Unit-area line: Gaussian deviation sigma, Lorentzian half-width gamma."""
    return lambda field: voigt_profile(field, sigma, gamma)


def lock_in(absorption, field, amplitude, samples=128):
    """First cosine Fourier coefficient of the modulated absorption."""
    theta = 2 * np.pi * (np.arange(samples) + 0.5) / samples
    swept = np.asarray(field)[:, None] + amplitude * np.cos(theta)
    return 2 * np.mean(absorption(swept) * np.cos(theta), axis=1)


def read_peaks(absorption, amplitude, span):
    """Height and width between the extrema of the lock-in signal."""
    grid = np.linspace(-span, span, 1601)
    signal = lock_in(absorption, grid, amplitude)
    scale = np.max(np.abs(signal))
    step = grid[1] - grid[0]
    places, values = [], []
    for sign, index in ((1, np.argmax(signal)), (-1, np.argmin(signal))):
        def cost(b):
            return -sign * lock_in(absorption, [b], amplitude)[0] / scale
        found = minimize_scalar(
            cost, bounds=(grid[index] - 2 * step, grid[index] + 2 * step),
            method="bounded", options={"xatol": 1e-10})
        places.append(found.x)
        values.append(-sign * found.fun * scale)
    return values[0] - values[1], abs(places[1] - places[0])


def double_integral(absorption, amplitude, window):
    grid = np.linspace(-window, window, 4001)
    signal = lock_in(absorption, grid, amplitude)
    return trapezoid(cumulative_trapezoid(signal, grid, initial=0), grid)


# --- shape factors from simulated spectra of lines with checked unit area
s_gauss = np.sqrt(2 * np.pi * np.e) / 8
s_lorentz = np.pi / np.sqrt(3)
tiny = 0.002
for shape, formula in ((line(1, 0), s_gauss), (line(0, 1), s_lorentz)):
    area = quad(shape, -np.inf, np.inf)[0]
    assert abs(area - 1) < 1e-7
    height, width = read_peaks(shape, tiny, 5)
    # tolerance covers finite modulation and location of a flat maximum
    assert abs(area * tiny / (height * width**2) / formula - 1) < 3e-5


# --- square law for an asymmetric line stretched threefold
def skewed(stretch):
    first, second = line(stretch, 0), line(0.8 * stretch, 0)
    return lambda b: 0.7 * first(b) + 0.3 * second(b - 1.5 * stretch)


h_one, d_one = read_peaks(skewed(1), tiny, 6)
h_three, d_three = read_peaks(skewed(3), tiny, 18)
assert abs(d_three / d_one - 3) < 1e-4
assert abs(h_one / h_three - 9) < 1e-3

# --- the law must fail when the shape changes with the width
h_pure, d_pure = read_peaks(line(1, 0), tiny, 6)
h_mixed, d_mixed = read_peaks(line(1, 2), tiny, 12)
mixed_true = h_pure / h_mixed
mixed_square = (d_mixed / d_pure)**2
assert mixed_true / mixed_square > 1.5

# --- worked example: three films with one signal height
n_a = 1.0e12
d_a, d_b, d_c = 0.20, 0.40, 0.20
mod = 0.01
sigma_a, sigma_b = d_a / 2, d_b / 2
gamma_c = np.sqrt(3) * d_c / 2
film_a, film_b, film_c = line(sigma_a, 0), line(sigma_b, 0), line(0, gamma_c)
unit_a, read_a = read_peaks(film_a, mod, 1)
unit_b, read_b = read_peaks(film_b, mod, 1)
unit_c, read_c = read_peaks(film_c, mod, 1)
common_height = n_a * unit_a
n_b, n_c = common_height / unit_b, common_height / unit_c
rule_b = s_gauss * common_height * read_b**2 / mod
rule_c = s_lorentz * common_height * read_c**2 / mod
assert abs(rule_b / n_b - 1) < 1e-4
assert abs(rule_c / n_c - 1) < 0.01   # second-order modulation error
assert abs(n_b / n_a / (d_b / d_a)**2 - 1) < 0.01
area_a = n_a * double_integral(film_a, mod, 2.0) / mod
area_b = n_b * double_integral(film_b, mod, 2.0) / mod
assert abs(area_a / n_a - 1) < 1e-6 and abs(area_b / n_b - 1) < 1e-6

# --- modulation chosen as a fixed fraction of the width
fraction = 0.05
prop_a = read_peaks(film_a, fraction * d_a, 1)[0]
prop_b = read_peaks(film_b, fraction * d_b, 1)[0]
assert abs(prop_a / prop_b - d_b / d_a) < 1e-4

# --- finite modulation: variance a^2/4 is added, double integral unchanged
mod_mid, mod_big = 0.02, 0.40
h_mid, w_mid = read_peaks(film_a, mod_mid, 1)
ideal_mid = mod_mid / (s_gauss * d_a**2)
loss_mid = 1 - h_mid / ideal_mid
gain_mid = w_mid / d_a - 1
predicted = 1 - sigma_a**2 / (sigma_a**2 + mod_mid**2 / 4)
assert abs(loss_mid - predicted) < 1e-4
assert abs(s_gauss * h_mid * w_mid**2 / mod_mid - 1) < 1e-4
h_big, w_big = read_peaks(film_a, mod_big, 1.5)
rule_big = s_gauss * h_big * w_big**2 / mod_big
area_big = double_integral(film_a, mod_big, 2.0) / mod_big
assert abs(area_big - 1) < 1e-6
assert abs(rule_big - 1) > 0.1

# --- Lorentzian tails lost from a finite sweep
window = 1.0
kept = double_integral(film_c, mod, window) / mod
kept_formula = 2 / np.pi * (np.arctan(window / gamma_c)
                            - window * gamma_c / (window**2 + gamma_c**2))
assert abs(kept - kept_formula) < 1e-3

# --- saturation from the steady Bloch equations of one spin packet
gyro = const.physical_constants["electron gyromag. ratio"][0]
b1, t1, t2 = 1e-7, 1e-5, 5e-6          # tesla, second, second


def packet_area(drive):
    """Integral over detuning*T2 of the absorption, divided by the drive."""
    relax = t2 / t1

    def integrand(angle):
        x = np.tan(angle)
        bloch = np.array([[-1, x, 0], [-x, -1, drive], [0, -drive, -relax]])
        steady = np.linalg.solve(bloch, [0, 0, -relax])
        return steady[1] / drive * (1 + x * x)
    return quad(integrand, -np.pi / 2, np.pi / 2)[0]


drive = gyro * b1 * t2
q_sat = (gyro * b1)**2 * t1 * t2
sat_ratio = packet_area(drive) / packet_area(drive * 1e-3)
assert abs(sat_ratio - 1 / np.sqrt(1 + q_sat)) < 1e-5
strong = 10 * drive                    # a case with marked saturation
strong_ratio = packet_area(strong) / packet_area(drive * 1e-3)
assert abs(strong_ratio - 1 / np.sqrt(1 + 100 * q_sat)) < 1e-5

# --- remaining effects at the example's numbers
# The dipole estimate is for spins on a square grid. Randomly placed spins have
# closer neighbours, and their dipolar broadening is not negligible: it can
# lower the peak-rule ratio B/A by about 20 %.
packet = 1e3 / (gyro * t2)             # homogeneous half-width, mT
hp_a, wp_a = read_peaks(line(sigma_a, packet), mod, 1)
hp_b, wp_b = read_peaks(line(sigma_b, packet), mod, 1)
count_a = s_gauss * hp_a * wp_a**2 / mod
count_b = s_gauss * hp_b * wp_b**2 / mod
assert abs(count_a - 1) < 0.05 and abs(count_b / count_a - 1) < 0.03
freq, temp, mod_freq = 9.5e9, 300.0, 1e5
sideband = 1e3 * 2 * np.pi * mod_freq / gyro


def polarization(kelvin):
    return np.tanh(const.h * freq / (2 * const.k * kelvin))


temp_error = 1 - polarization(temp + 1) / polarization(temp)
mu_b = const.physical_constants["Bohr magneton"][0]
spacing = (n_b * 1e4)**-0.5
dipole = 1e3 * const.mu_0 * mu_b / (4 * np.pi * spacing**3)
assert dipole < 0.1 * d_b and sideband < 0.1 * sigma_a
satellites = 0.05                      # silicon-29 at the central atom, rough input
width_slip = 0.10
slip_count = (s_gauss * common_height * (read_a * (1 + width_slip))**2
              / mod / n_a - 1)

print(f"Shape factor s, Gaussian: {s_gauss:.4f}")
print(f"Shape factor s, Lorentzian: {s_lorentz:.4f}")
print(f"Lorentzian/Gaussian factor: {s_lorentz / s_gauss:.3f}")
print(f"Skewed line, width ratio: {d_three / d_one:.4f}")
print(f"Skewed line, inverse height ratio: {h_one / h_three:.4f}")
print(f"Changed shape, true number ratio: {mixed_true:.2f}")
print(f"Changed shape, width ratio squared: {mixed_square:.2f}")
print(f"Input widths D of A, B, C: {d_a:.2f}, {d_b:.2f}, {d_c:.2f} mT")
print(f"Modulation amplitude a: {mod:.3f} mT")
print(f"Common height H: {common_height:.4e} cm^-2 mT^-1")
print(f"Read widths A, B, C: {read_a:.5f}, {read_b:.5f}, {read_c:.5f} mT")
print(f"Film A density (input): {n_a:.3e} cm^-2")
print(f"Film B density at same height: {n_b:.3e} cm^-2")
print(f"Film C density at same height: {n_c:.3e} cm^-2")
print(f"Film B density by peak rule: {rule_b:.3e} cm^-2")
print(f"Film C density by peak rule: {rule_c:.3e} cm^-2")
print(f"Number ratios B/A, C/A: {n_b / n_a:.3f}, {n_c / n_a:.3f}")
print(f"Double integral/a, film A: {area_a:.3e} cm^-2")
print(f"Double integral/a, film B: {area_b:.3e} cm^-2")
print(f"Proportional modulation a/D: {fraction:.2f}")
print(f"Its height ratio A/B at equal n: {prop_a / prop_b:.3f}")
print(f"Medium modulation, film A: {mod_mid:.2f} mT")
print(f"Its height loss: {100 * loss_mid:.3f} %")
print(f"Its width gain: {100 * gain_mid:.3f} %")
print(f"Strong modulation, film A: {mod_big:.2f} mT")
print(f"Its read width: {w_big:.4f} mT")
print(f"Its peak-rule count/true: {rule_big:.3f}")
print(f"Its double-integral count/true: {area_big:.5f}")
print(f"Film C half-width at half-maximum: {gamma_c:.4f} mT")
print(f"Sweep half-width: {window:.2f} mT")
print(f"Film C area retained, simulated: {100 * kept:.2f} %")
print(f"Film C area retained, formula: {100 * kept_formula:.2f} %")
print(f"Microwave field B1: {b1 * 1e6:.2f} microtesla")
print(f"Relaxation T1, T2: {t1 * 1e6:.1f}, {t2 * 1e6:.1f} microseconds")
print(f"Saturation parameter q: {q_sat:.4f}")
print(f"Static saturation loss: {100 * (1 - sat_ratio):.2f} %")
print(f"Static area kept at tenfold B1: {100 * strong_ratio:.2f} %")
print(f"Packet half-width: {packet:.5f} mT")
print(f"Packet error of rule, A: {100 * (count_a - 1):.2f} %")
print(f"Packet error of rule, B: {100 * (count_b - 1):.2f} %")
print(f"Microwave frequency: {freq / 1e9:.1f} GHz")
print(f"Temperature: {temp:.0f} K")
print(f"Signal loss for 1 K warming: {100 * temp_error:.2f} %")
print(f"Modulation frequency: {mod_freq / 1e3:.0f} kHz")
print(f"Modulation sideband spacing: {sideband:.5f} mT")
print(f"Square-grid spin spacing, film B: {spacing * 1e9:.2f} nm")
print(f"Dipole field at square-grid spacing, film B: {dipole:.4f} mT")
print(f"Rough central-atom satellite fraction (input): {100 * satellites:.0f} %")
print(f"Width reading error (input): {100 * width_slip:.0f} %")
print(f"Resulting number error: {100 * slip_count:.1f} %")
print("all good")
```

Output:

```
Shape factor s, Gaussian: 0.5166
Shape factor s, Lorentzian: 1.8138
Lorentzian/Gaussian factor: 3.511
Skewed line, width ratio: 3.0000
Skewed line, inverse height ratio: 9.0000
Changed shape, true number ratio: 6.95
Changed shape, width ratio squared: 3.02
Input widths D of A, B, C: 0.20, 0.40, 0.20 mT
Modulation amplitude a: 0.010 mT
Common height H: 4.8273e+11 cm^-2 mT^-1
Read widths A, B, C: 0.20025, 0.40013, 0.20050 mT
Film A density (input): 1.000e+12 cm^-2
Film B density at same height: 3.993e+12 cm^-2
Film C density at same height: 3.509e+12 cm^-2
Film B density by peak rule: 3.993e+12 cm^-2
Film C density by peak rule: 3.520e+12 cm^-2
Number ratios B/A, C/A: 3.993, 3.509
Double integral/a, film A: 1.000e+12 cm^-2
Double integral/a, film B: 3.993e+12 cm^-2
Proportional modulation a/D: 0.05
Its height ratio A/B at equal n: 2.000
Medium modulation, film A: 0.02 mT
Its height loss: 0.993 %
Its width gain: 0.502 %
Strong modulation, film A: 0.40 mT
Its read width: 0.6866 mT
Its peak-rule count/true: 2.392
Its double-integral count/true: 1.00000
Film C half-width at half-maximum: 0.1732 mT
Sweep half-width: 1.00 mT
Film C area retained, simulated: 78.38 %
Film C area retained, formula: 78.38 %
Microwave field B1: 0.10 microtesla
Relaxation T1, T2: 10.0, 5.0 microseconds
Saturation parameter q: 0.0155
Static saturation loss: 0.77 %
Static area kept at tenfold B1: 62.62 %
Packet half-width: 0.00114 mT
Packet error of rule, A: -0.82 %
Packet error of rule, B: -0.41 %
Microwave frequency: 9.5 GHz
Temperature: 300 K
Signal loss for 1 K warming: 0.33 %
Modulation frequency: 100 kHz
Modulation sideband spacing: 0.00357 mT
Square-grid spin spacing, film B: 5.00 nm
Dipole field at square-grid spacing, film B: 0.0074 mT
Rough central-atom satellite fraction (input): 5 %
Width reading error (input): 10 %
Resulting number error: 21.0 %
all good
```
